# Blanc's law and electron drift in argon with a molecular admixture: a numerical check

```python
"""Electron drift in argon with a molecular admixture: can it exceed both pure gases?

Result under test: Blanc's law at common E/N, 1/W = (1-x)/W_A + x/W_B, misses a
maximum of W that arises because molecules cool the electrons.  For one common
energy distribution F, mixing of scattering alone gives W no larger than Blanc.
x: molecular fraction; W: drift speed; F: isotropic energy distribution with
integral sqrt(energy)*F = 1; energies in eV, cross-sections in m^2, fields in Td.
The cross-sections are round models, roughly argon-like and polyatomic.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

Q, ME = const.e, const.m_e
GAMMA = np.sqrt(2 * Q / ME)
TD, ANG2 = 1e-21, 1e-20
TEMP = 300.0
KT = const.k * TEMP / Q
MASS_A, MASS_B = 40 * const.u, 44 * const.u
REC_A, REC_B = 2 * ME / MASS_A, 2 * ME / MASS_B
U = 0.15              # vibrational threshold, eV
E_TOP = 6.0           # upper end of energy grid, eV
FIELD = 0.3           # Td


def argon(e):
    return ANG2 * (0.1 + 1.5 * e**2 / (e + 0.3) + 7 * np.exp(-e / 0.04))


def molecule(e):
    return ANG2 * 10.0 + 0 * e


def vibration(e):
    return 2 * ANG2 * np.sqrt(np.maximum(0, 1 - U / e))


REAL = (argon, molecule, vibration)


def grids(n):
    step = E_TOP / n
    return step, (np.arange(n) + 0.5) * step, np.arange(1, n) * step


def solve(x, field, kt=KT, gases=REAL, n=2400):
    """Conservative finite-volume solution of the two-term Boltzmann equation."""
    sig_a, sig_b, sig_v = gases
    step, centre, face = grids(n)
    k = round(U / step)
    a, b = sig_a(face), sig_b(face)
    total = (1 - x) * a + x * b
    recoil = ((1 - x) * REC_A * a + x * REC_B * b) * face**2
    diffusion = (field * TD)**2 * face / (3 * total) + recoil * kt
    upper = diffusion / step + recoil / 2
    lower = -diffusion / step + recoil / 2
    boltz = np.exp(-U / kt) if kt > 0 else 0.0
    ground, excited = 1 / (1 + boltz), boltz / (1 + boltz)
    rate = x * sig_v(centre[k:]) * centre[k:] * step
    band = np.zeros((2 * k + 1, n))
    band[k, :-1] += lower
    band[k, 1:] -= upper
    band[k - 1, 1:] += upper
    band[k + 1, :-1] -= lower
    band[0, k:] += rate * ground
    band[k, k:] -= rate * ground
    band[k, :-k] -= rate * excited
    band[2 * k, :-k] += rate * excited
    # one balance equation is redundant: fix the scale in its place
    band[k, 0], band[k - 1, 1], band[0, k] = 1.0, 0.0, 0.0
    rhs = np.zeros(n)
    rhs[0] = 1.0
    f = solve_banded((k, k), band, rhs)
    return f / (np.sum(np.sqrt(centre) * f) * step)


def drift(f, x, field, gases=REAL):
    face = grids(len(f))[2]
    total = (1 - x) * gases[0](face) + x * gases[1](face)
    return -GAMMA / 3 * field * TD * np.sum(face / total * np.diff(f))


def velocity(x, field=FIELD, **options):
    f = solve(x, field, **options)
    return drift(f, x, field, options.get("gases", REAL))


def mean_energy(f):
    step, centre, _ = grids(len(f))
    return np.sum(centre**1.5 * f) * step


def blanc(x, wa, wb):
    return 1 / ((1 - x) / wa + x / wb)


def excess(field, gases=REAL):
    """Largest mixture drift divided by the larger pure-gas drift."""
    pure = max(velocity(0.0, field, gases=gases), velocity(1.0, field, gases=gases))
    xs = np.geomspace(1e-4, 0.9, 17)
    return max(velocity(x, field, gases=gases) for x in xs) / pure


# Pure gases and the maximum over composition
f_a, f_b = solve(0.0, FIELD), solve(1.0, FIELD)
w_a, w_b = drift(f_a, 0.0, FIELD), drift(f_b, 1.0, FIELD)
scan_x = np.geomspace(1e-5, 0.9, 41)
scan_w = np.array([velocity(x) for x in scan_x])
top = int(np.argmax(scan_w))
assert 0 < top < len(scan_x) - 1
best = minimize_scalar(lambda p: -velocity(10**p), method="bounded",
                       bounds=np.log10(scan_x[[top - 1, top + 1]]),
                       options={"xatol": 1e-3})
x_pk = 10**best.x
f_pk = solve(x_pk, FIELD)
w_pk = drift(f_pk, x_pk, FIELD)
w_naive = blanc(x_pk, w_a, w_b)
assert w_pk > 1.05 * max(w_a, w_b)
assert min(w_a, w_b) <= w_naive <= max(w_a, w_b)
assert mean_energy(f_pk) < mean_energy(f_a)
x_first = scan_x[np.argmax(scan_w > max(w_a, w_b))]

# Solver against the closed Davydov distribution of pure argon
e = np.linspace(1e-5, np.sqrt(12.0), 60001)**2
slope_dav = 1 / (KT + (FIELD * TD)**2 / (3 * REC_A * e * argon(e)**2))
exponent = cumulative_trapezoid(slope_dav, e, initial=0)
f_dav = np.exp(-exponent)
w_dav = (GAMMA / 3 * FIELD * TD * trapezoid(e / argon(e) * slope_dav * f_dav, e)
         / trapezoid(np.sqrt(e) * f_dav, e))
assert abs(w_a / w_dav - 1) < 0.005
log_exc = -np.interp(11.5, e, exponent) / np.log(10)

# Grid refinement, and the thermal limit
grid_change = max(abs(velocity(x, n=4800) / w - 1) for x, w in ((x_pk, w_pk), (1.0, w_b)))
assert grid_change < 0.02
assert abs(mean_energy(solve(x_pk, 1e-4)) / (1.5 * KT) - 1) < 0.01

# Power balance at the maximum; derivative taken at cell centres
step, centre, face = grids(len(f_pk))
k = round(U / step)
boltz = np.exp(-U / KT)
net = (f_pk[k:] - boltz * f_pk[:-k]) / (1 + boltz)
p_field = FIELD * TD * w_pk
p_vib = GAMMA * U * x_pk * np.sum(centre[k:] * vibration(centre[k:]) * net) * step
rec = (1 - x_pk) * REC_A * argon(centre) + x_pk * REC_B * molecule(centre)
p_rec = GAMMA * np.sum(centre**2 * rec * (f_pk + KT * np.gradient(f_pk, step))) * step
assert abs((p_vib + p_rec) / p_field - 1) < 0.01

# At one common distribution, mixing alone never beats Blanc's law
for f in (f_a, f_b, f_pk):
    assert np.all(np.diff(f) <= 1e-11 * f.max())
    pure_a, pure_b = drift(f, 0.0, FIELD), drift(f, 1.0, FIELD)
    for x in np.geomspace(1e-4, 0.95, 25):
        assert drift(f, x, FIELD) <= blanc(x, pure_a, pure_b) * (1 + 1e-9)
wa_on_pk, wb_on_pk = drift(f_pk, 0.0, FIELD), drift(f_pk, 1.0, FIELD)
w_common_f = blanc(x_pk, wa_on_pk, wb_on_pk)


# Single-energy cold-gas picture: initial slope, formula against root finding
def single(x):
    def balance(en):
        total = (1 - x) * argon(en) + x * molecule(en)
        loss = ((1 - x) * REC_A * en * argon(en)
                + x * (REC_B * en * molecule(en) + U * vibration(en)))
        return 2 * en * total * loss / (FIELD * TD)**2 - 1
    en = brentq(balance, 0.5, 6.0, xtol=1e-14, rtol=1e-14)
    total = (1 - x) * argon(en) + x * molecule(en)
    return en, Q / ME * FIELD * TD / (GAMMA * np.sqrt(en) * total)


en0, w_single = single(0.0)
s = (np.log(argon(en0 * 1.0001)) - np.log(argon(en0 / 1.0001))) / (2 * np.log(1.0001))
q_ratio = molecule(en0) / argon(en0)
loss_ratio = ((REC_B * en0 * molecule(en0) + U * vibration(en0))
              / (REC_A * en0 * argon(en0)))
slope = (1 + 2 * s) * (loss_ratio + q_ratio - 2) / (4 * (1 + s)) - (q_ratio - 1)
dx = 1e-7
slope_fd = np.log(single(dx)[1] / single(-dx)[1]) / (2 * dx)
assert abs(slope_fd / slope - 1) < 1e-3
slope_boltz = (velocity(1e-5) / w_a - 1) / 1e-5
assert slope_boltz > 100

# Control: constant collision frequencies, cooling present but Blanc's law exact
steady = (lambda en: 6 * ANG2 / np.sqrt(en), lambda en: 10 * ANG2 / np.sqrt(en), vibration)
f0, f2 = solve(0.0, FIELD, gases=steady), solve(0.02, FIELD, gases=steady)
cool_a, cool_mix = mean_energy(f0), mean_energy(f2)
w_steady = drift(f2, 0.02, FIELD, steady)
w_exact = Q / ME * FIELD * TD / (GAMMA * ANG2 * (0.98 * 6 + 0.02 * 10))
assert cool_mix < 0.7 * cool_a
assert abs(w_steady / w_exact - 1) < 0.01

# Controls: no vibrational loss; flat argon cross-section; near-thermal field
gain = excess(FIELD)
gain_elastic = excess(FIELD, (argon, molecule, lambda en: 0 * en))
gain_flat = excess(FIELD, (lambda en: 3 * ANG2 + 0 * en, molecule, vibration))
gain_thermal = excess(1e-4)
assert gain_elastic - 1 < 0.1 * (gain - 1)
assert 1 < gain_flat < gain
assert gain_thermal < 1.01
gain_003, gain_01 = excess(0.03), excess(0.1)

# Blanc's law for reduced mobility at common mean energy
target = mean_energy(f_pk)
field_a = 10**brentq(lambda p: mean_energy(solve(0.0, 10**p)) - target, -4, 0, xtol=1e-4)
field_b = 10**brentq(lambda p: mean_energy(solve(1.0, 10**p)) - target, -2, 1.6, xtol=1e-4)
w_energy = FIELD * blanc(x_pk, velocity(0.0, field_a) / field_a,
                         velocity(1.0, field_b) / field_b)
assert abs(np.log(w_energy / w_pk)) < abs(np.log(w_naive / w_pk))


# Monte Carlo in a cold gas: no two-term assumption
def monte_carlo(x, start, electrons=4000, steps=12000, burn=4000, cap=2.5):
    rng = np.random.default_rng(7)
    accel = Q / ME * FIELD * TD
    bound = ((1 - x) * argon(cap) + x * molecule(cap)) * GAMMA * np.sqrt(cap)
    speed = GAMMA * np.sqrt(start)
    cosine = rng.uniform(-1, 1, electrons)
    vz, perp2 = speed * cosine, speed**2 * (1 - cosine**2)
    path = time = energy_sum = highest = 0.0
    for i in range(steps):
        dt = rng.exponential(1 / bound, electrons)
        if i >= burn:
            path += np.sum(vz * dt + 0.5 * accel * dt**2)
            time += dt.sum()
        vz += accel * dt
        v2 = vz**2 + perp2
        en = v2 / GAMMA**2
        highest = max(highest, en.max())
        if i >= burn:
            energy_sum += en.mean()
        total = (1 - x) * argon(en) + x * molecule(en)
        pick = rng.random(electrons) * bound / np.sqrt(v2)
        hit = np.flatnonzero(pick < total)
        eh = en[hit]
        inelastic = pick[hit] < x * vibration(eh)
        new = np.where(inelastic, eh - U, eh * (1 - REC_A))
        cosine = rng.uniform(-1, 1, len(hit))
        vz[hit] = GAMMA * np.sqrt(new) * cosine
        perp2[hit] = GAMMA**2 * new * (1 - cosine**2)
    assert highest < cap
    return path / time, energy_sum / (steps - burn)


f_cold = solve(x_pk, FIELD, kt=0.0)
w_cold = drift(f_cold, x_pk, FIELD)
w_mc, e_mc = monte_carlo(x_pk, mean_energy(f_cold))
assert abs(w_mc / w_cold - 1) < 0.04
assert abs(e_mc / mean_energy(f_cold) - 1) < 0.04

# Ionisation degree at which electron-electron collisions rival vibrational ones
log_coulomb = 10.0
b90 = Q / (4 * np.pi * const.epsilon_0 * 2 * target)
sig_mean = np.sum(centre * vibration(centre) * f_pk) / np.sum(centre * f_pk)
degree = x_pk * sig_mean / (4 * np.pi * b90**2 * log_coulomb)
density = 10 * const.torr / (const.k * TEMP)
e_low = np.linspace(0.01, 1, 9901)
i_min = np.argmin(argon(e_low))

print(f"Reduced field: {FIELD} Td; gas temperature: {TEMP:.0f} K")
print(f"Field at 10 Torr: {FIELD * TD * density / 100:.3f} V/cm")
print(f"Vibrational threshold: {U} eV; kT: {KT:.5f} eV")
print(f"Argon cross-section minimum: {argon(e_low[i_min]) / ANG2:.3f} A^2")
print(f"Energy of that minimum: {e_low[i_min]:.3f} eV")
print(f"Molecular momentum cross-section: {molecule(1.0) / ANG2:.1f} A^2")
print(f"Vibrational cross-section at 1 eV: {vibration(1.0) / ANG2:.3f} A^2")
print(f"Drift, pure argon: {w_a:.0f} m/s")
print(f"Drift, pure argon, Davydov: {w_dav:.0f} m/s")
print(f"Drift, pure molecular gas: {w_b:.0f} m/s")
print(f"Molecular fraction at maximum: {100 * x_pk:.2f} %")
print(f"Maximum drift: {w_pk:.0f} m/s = {w_pk * 1e-4:.3f} cm/us")
print(f"Maximum / larger pure-gas drift: {w_pk / max(w_a, w_b):.2f}")
print(f"Blanc at common E/N: {w_naive:.0f} m/s")
print(f"First scanned fraction above both gases: {100 * x_first:.4f} %")
print(f"Mean energy, argon: {mean_energy(f_a):.3f} eV")
print(f"Mean energy, molecular gas: {mean_energy(f_b):.4f} eV")
print(f"Mean energy at maximum: {target:.4f} eV")
print(f"Power into vibration at maximum: {100 * p_vib / p_field:.2f} %")
print(f"Power into recoil at maximum: {100 * p_rec / p_field:.2f} %")
print(f"Argon drift integral on mixture F: {wa_on_pk:.0f} m/s")
print(f"Molecular drift integral on mixture F: {wb_on_pk:.0f} m/s")
print(f"Blanc on common mixture F: {w_common_f:.0f} m/s")
print(f"Mixture scattering on pure-argon F: {drift(f_a, x_pk, FIELD):.0f} m/s")
print(f"Equal-energy field, argon: {field_a:.5f} Td")
print(f"Equal-energy field, molecular gas: {field_b:.3f} Td")
print(f"Blanc at common mean energy: {w_energy:.0f} m/s")
print(f"Single-energy argon: {en0:.3f} eV, {w_single:.0f} m/s")
print(f"Log slope s of argon cross-section: {s:.3f}")
print(f"Scattering ratio q: {q_ratio:.3f}; loss ratio R: {loss_ratio:.0f}")
print(f"Initial dlnW/dx, formula: {slope:.1f}; roots: {slope_fd:.1f}")
print(f"Initial dlnW/dx, Boltzmann: {slope_boltz:.0f}")
print(f"Constant-frequency control, mean energy: {cool_a:.3f} to {cool_mix:.3f} eV")
print(f"Same control, drift: {w_steady:.0f}; Blanc: {w_exact:.0f} m/s")
print(f"Scanned excess ratio, full model: {gain:.2f}")
print(f"Scanned excess ratio, no vibration: {gain_elastic:.3f}")
print(f"Scanned excess ratio, flat 3 A^2 argon: {gain_flat:.2f}")
print(f"Scanned excess ratio at 0.0001 Td: {gain_thermal:.4f}")
print(f"Scanned excess ratio at 0.03 Td: {gain_003:.2f}")
print(f"Scanned excess ratio at 0.1 Td: {gain_01:.2f}")
print(f"Cold-gas drift, two-term: {w_cold:.0f} m/s")
print(f"Cold-gas drift, Monte Carlo: {w_mc:.0f} m/s")
print(f"Cold-gas mean energy, two-term: {mean_energy(f_cold):.4f} eV")
print(f"Cold-gas mean energy, Monte Carlo: {e_mc:.4f} eV")
print(f"Drift change, cold gas vs 300 K: {100 * (w_cold / w_pk - 1):.2f} %")
print(f"Largest drift change on finer grid: {100 * grid_change:.3f} %")
print(f"log10 F(11.5 eV)/F(0), pure argon: {log_exc:.0f}")
print(f"Coulomb logarithm assumed: {log_coulomb:.0f}")
print(f"Ionisation degree where e-e rivals vibration: {degree:.1e}")
print("success")
```

Output:

```
Reduced field: 0.3 Td; gas temperature: 300 K
Field at 10 Torr: 0.966 V/cm
Vibrational threshold: 0.15 eV; kT: 0.02585 eV
Argon cross-section minimum: 0.266 A^2
Energy of that minimum: 0.208 eV
Molecular momentum cross-section: 10.0 A^2
Vibrational cross-section at 1 eV: 1.844 A^2
Drift, pure argon: 2205 m/s
Drift, pure argon, Davydov: 2205 m/s
Drift, pure molecular gas: 3154 m/s
Molecular fraction at maximum: 2.43 %
Maximum drift: 26099 m/s = 2.610 cm/us
Maximum / larger pure-gas drift: 8.28
Blanc at common E/N: 2221 m/s
First scanned fraction above both gases: 0.0306 %
Mean energy, argon: 1.355 eV
Mean energy, molecular gas: 0.0601 eV
Mean energy at maximum: 0.1924 eV
Power into vibration at maximum: 99.89 %
Power into recoil at maximum: 0.11 %
Argon drift integral on mixture F: 42472 m/s
Molecular drift integral on mixture F: 1843 m/s
Blanc on common mixture F: 27643 m/s
Mixture scattering on pure-argon F: 2053 m/s
Equal-energy field, argon: 0.00659 Td
Equal-energy field, molecular gas: 7.278 Td
Blanc at common mean energy: 24365 m/s
Single-energy argon: 1.741 eV, 2898 m/s
Log slope s of argon cross-section: 1.098
Scattering ratio q: 4.297; loss ratio R: 2585
Initial dlnW/dx, formula: 982.1; roots: 982.1
Initial dlnW/dx, Boltzmann: 1491
Constant-frequency control, mean energy: 0.494 to 0.073 eV
Same control, drift: 1462; Blanc: 1463 m/s
Scanned excess ratio, full model: 8.18
Scanned excess ratio, no vibration: 1.000
Scanned excess ratio, flat 3 A^2 argon: 2.37
Scanned excess ratio at 0.0001 Td: 0.9987
Scanned excess ratio at 0.03 Td: 3.63
Scanned excess ratio at 0.1 Td: 7.78
Cold-gas drift, two-term: 26186 m/s
Cold-gas drift, Monte Carlo: 25899 m/s
Cold-gas mean energy, two-term: 0.1911 eV
Cold-gas mean energy, Monte Carlo: 0.1914 eV
Drift change, cold gas vs 300 K: 0.33 %
Largest drift change on finer grid: 0.014 %
log10 F(11.5 eV)/F(0), pure argon: -86
Coulomb logarithm assumed: 10
Ionisation degree where e-e rivals vibration: 1.2e-07
success
```
